# First-order change of the X-ray specular reflection amplitude: test program

```python
# Result under test: for psi'' + (k^2 - 4 pi r_e rho(z)) psi = 0 with
# psi = exp(ikz) + r exp(-ikz) in vacuum and an outgoing wave in the substrate,
# a small density change drho gives
#     dr = -(2 pi i r_e / k) * integral of drho(z) * psi(z)^2 dz,
# with the square of psi and not its squared modulus.
# k: vertical wavenumber in vacuum (1/nm); z: depth (nm), positive downwards;
# rho = rho' - i rho'': effective electron density (1/nm^3), rho'' >= 0 absorbs;
# r_e: classical electron radius (nm); r: specular reflection amplitude.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson
from scipy.special import erf

r_e = const.physical_constants["classical electron radius"][0] * 1e9
energy_eV = 8000.0
wavelength = const.h * const.c / (energy_eV * const.e) * 1e9
k0 = 2 * np.pi / wavelength
strength = 4 * np.pi * r_e


def vacuum_k(angle_deg):
    return k0 * np.sin(np.radians(angle_deg))


def inner_k(k, rho):
    root = np.sqrt(k**2 - strength * np.asarray(rho, dtype=complex) + 0j)
    return np.where(root.imag < 0, -root, root)


def parratt(k, rho, thick, p_polarized=False):
    """Reflection amplitude by recursion; the last density is the substrate."""
    kz = np.concatenate(([k + 0j], inner_k(k, rho)))
    adm = kz.copy()
    if p_polarized:
        adm[1:] = kz[1:] / (1 - strength * np.asarray(rho) / k0**2)
    r = 0j
    for j in range(len(kz) - 2, -1, -1):
        f = (adm[j] - adm[j + 1]) / (adm[j] + adm[j + 1])
        phase = np.exp(2j * kz[j + 1] * thick[j]) if j < len(thick) else 0
        r = (f + r * phase) / (1 + f * r * phase)
    return r


gauss_x, gauss_w = np.polynomial.legendre.leggauss(24)
gauss_x, gauss_w = (gauss_x + 1) / 2, gauss_w / 2


def field(k, rho, thick):
    """Field at Gauss nodes of each layer, weights, substrate-top field, r."""
    kz = inner_k(k, rho)
    value, slope = 1 + 0j, 1j * kz[-1]
    psi = np.zeros((len(thick), len(gauss_x)), dtype=complex)
    for j in range(len(thick) - 1, -1, -1):
        q, height = kz[j], thick[j] * gauss_x
        psi[j] = value * np.cos(q * height) - slope * np.sin(q * height) / q
        c, s = np.cos(q * thick[j]), np.sin(q * thick[j])
        value, slope = value * c - slope * s / q, slope * c + q * value * s
    incident = (value + slope / (1j * k)) / 2
    reflected = (value - slope / (1j * k)) / 2
    weights = np.outer(thick, gauss_w)
    return psi / incident, weights, 1 / incident, reflected / incident


# Example: light oxide film on a GaAs-like substrate, rough typical values
film_thick, slice_thick, slice_top = 20.0, 2.0, 4.0
film_real, sub_real = 900.0, 1400.0
film_ratio, sub_ratio = 0.01, 0.03
film = film_real * (1 - 1j * film_ratio)
sub = sub_real * (1 - 1j * sub_ratio)
drho = -0.02 * film_real
angle = 0.7
k = vacuum_k(angle)
rho = np.array([film, film, film, sub])
in_slice = np.array([0.0, 1.0, 0.0, 0.0])


def split(top):
    return np.array([top, slice_thick, film_thick - top - slice_thick])


thick = split(slice_top)

# Central differences of the recursion against the field integral, many angles
direction = np.array([0.3 - 0.1j, 1.0, -0.6 + 0.05j, 0.0])
step = 0.1
scan_gap, modulus_gap = [], []
for a in np.linspace(0.1, 2.0, 39):
    kk = vacuum_k(a)
    psi, w, _, r_field = field(kk, rho, thick)
    assert abs(r_field - parratt(kk, rho, thick)) < 1e-11
    for d in (in_slice, direction):
        numeric = (parratt(kk, rho + step * d, thick)
                   - parratt(kk, rho - step * d, thick)) / (2 * step)
        pref = -2j * np.pi * r_e / kk
        square = pref * np.sum(d[:3, None] * w * psi**2)
        modulus = pref * np.sum(d[:3, None] * w * abs(psi)**2)
        scan_gap.append(abs(square / numeric - 1))
        modulus_gap.append(abs(modulus / numeric - 1))
assert max(scan_gap) < 1e-6
assert np.median(modulus_gap) > 0.5

# Smooth graded profile: direct integration of the differential equation
z_top, z_bottom = -5.0, 35.0
z_grid = np.linspace(z_bottom, z_top, 2001)


def bump(z):
    return 20 * np.exp(-(z - 8)**2 / 8) * (np.cos(z) - 0.1j)


def graded(z):
    return (film * (1 + np.tanh(z / 0.5)) / 2
            + (sub - film) * (1 + np.tanh((z - 20) / 0.5)) / 2)


def solve_graded(kk, amount):
    def rhs(z, y):
        dens = graded(z) + amount * bump(z)
        return [y[1], (strength * dens - kk**2) * y[0]]
    ks = complex(inner_k(kk, sub))
    sol = solve_ivp(rhs, (z_bottom, z_top), [1 + 0j, 1j * ks], t_eval=z_grid,
                    method="DOP853", rtol=1e-11, atol=1e-13, max_step=0.2)
    assert sol.success
    v, s = sol.y[0, -1], sol.y[1, -1]
    inc = (v + s / (1j * kk)) / 2 * np.exp(-1j * kk * z_top)
    ref = (v - s / (1j * kk)) / 2 * np.exp(1j * kk * z_top)
    return ref / inc, sol.y[0] / inc


r_plus, r_minus = solve_graded(k, 0.05)[0], solve_graded(k, -0.05)[0]
psi_graded = solve_graded(k, 0.0)[1]
graded_numeric = (r_plus - r_minus) / 0.1
graded_formula = -2j * np.pi * r_e / k * simpson(
    (bump(z_grid) * psi_graded**2)[::-1], x=z_grid[::-1])
graded_gap = abs(graded_formula / graded_numeric - 1)
assert graded_gap < 1e-5

# Exact identity for a large change: product of old and new fields
psi, w, psi_sub, r_old = field(k, rho, thick)
pref = -2j * np.pi * r_e / k
big = 0.4 * film_real
psi_big = field(k, rho + big * in_slice, thick)[0]
change_big = parratt(k, rho + big * in_slice, thick) - parratt(k, rho, thick)
identity = pref * big * np.sum(w[1] * psi[1] * psi_big[1])
first_big = pref * big * np.sum(w[1] * psi[1]**2)
identity_gap = abs(identity / change_big - 1)
first_big_gap = abs(first_big / change_big - 1)
assert identity_gap < 1e-10 and first_big_gap > 1e-3

# Uniform change of the absorbing, semi-infinite substrate
ks = complex(inner_k(k, sub))
in_sub = np.array([0, 0, 0, 1.0])
sub_numeric = (parratt(k, rho + step * in_sub, thick)
               - parratt(k, rho - step * in_sub, thick)) / (2 * step)
sub_gap = abs(pref * 1j * psi_sub**2 / (2 * ks) / sub_numeric - 1)
assert sub_gap < 1e-6

# Energy balance: the squared modulus gives the absorbed power
absorbed = strength / k * (-film.imag * np.sum(w * abs(psi)**2)
                           - sub.imag * abs(psi_sub)**2 / (2 * ks.imag))
R_old = abs(parratt(k, rho, thick))**2
assert abs(absorbed - (1 - R_old)) < 1e-10

# Lossless total reflection: phase shift and absorption dip follow |psi|^2
angle_total = 0.28
kt = vacuum_k(angle_total)
rho_real = rho.real.copy()
psi_t, w_t, _, r_t = field(kt, rho_real, thick)
assert abs(abs(r_t) - 1) < 1e-11
assert np.max(abs(psi_t**2 - r_t * abs(psi_t)**2)) < 1e-9
weight_t = np.sum(w_t[1] * abs(psi_t[1])**2)
ratio = (parratt(kt, rho_real + step * in_slice, thick)
         / parratt(kt, rho_real - step * in_slice, thick))
phase_numeric = np.angle(ratio) / (2 * step)
phase_formula = -2 * np.pi * r_e / kt * weight_t
assert abs(phase_formula / phase_numeric - 1) < 1e-5
dip_numeric = (abs(parratt(kt, rho_real - 1j * step * in_slice, thick))**2
               - abs(parratt(kt, rho_real + 1j * step * in_slice, thick))**2
               ) / (2 * step)
dip_formula = -strength / kt * weight_t
assert abs(dip_formula / dip_numeric - 1) < 1e-5

# Worked example
int_square = np.sum(w[1] * psi[1]**2)
int_modulus = np.sum(w[1] * abs(psi[1])**2)
z_nodes = slice_top + slice_thick * gauss_x
int_born = np.sum(w[1] * np.exp(2j * k * z_nodes))
dr_first, dr_mod = pref * drho * int_square, pref * drho * int_modulus
dr_born = pref * drho * int_born
r_new = parratt(k, rho + drho * in_slice, thick)
dr_exact = r_new - parratt(k, rho, thick)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


def show_c(label, v, unit=""):
    print(f"{label}: {v.real:.5e} {v.imag:+.5e} i {unit}".rstrip())


show("photon energy", energy_eV / 1000, "keV")
show("wavelength", wavelength, "nm")
show("classical electron radius", r_e, "nm")
print(f"film, slice thickness, slice top: {film_thick:g}, "
      f"{slice_thick:g}, {slice_top:g} nm")
print(f"film, substrate density: {film_real:g}, {sub_real:g} 1/nm^3")
print(f"film, substrate rho''/rho': {film_ratio:g}, {sub_ratio:g}")
for name, dens in (("film", film_real), ("substrate", sub_real)):
    critical = np.degrees(np.arcsin(np.sqrt(strength * dens) / k0))
    show(f"critical angle, {name}", critical, "deg")
show("density change in slice", drho, "1/nm^3")
show("grazing angle", angle, "deg")
show("vertical wavenumber k", k, "1/nm")
show_c("unperturbed r", r_old)
show_c("integral of psi^2 over slice", int_square, "nm")
show("integral of |psi|^2 over slice", int_modulus, "nm")
show_c("dr exact (recursion)", dr_exact)
show_c("dr first order, psi^2", dr_first)
show_c("dr with |psi|^2", dr_mod)
show_c("dr Born", dr_born)
for name, v in (("psi^2", dr_first), ("|psi|^2", dr_mod), ("Born", dr_born)):
    show(f"relative error of dr, {name}", 100 * abs(v / dr_exact - 1), "%")

# One-sided difference quotients must approach the formula linearly
gaps = []
for h in (drho, drho / 10, drho / 100):
    quotient = (parratt(k, rho + h * in_slice, thick)
                - parratt(k, rho, thick)) / h
    gaps.append(abs(quotient / (pref * int_square) - 1))
    print(f"one-sided step {h:g} 1/nm^3: relative gap {gaps[-1]:.3e}")
assert 9.5 < gaps[0] / gaps[1] < 10.5 and 9.5 < gaps[1] / gaps[2] < 10.5
show("largest central-difference gap, 0.1-2 deg", max(scan_gap))
show("median |psi|^2 gap, same scan", np.median(modulus_gap))
show("graded-profile gap", graded_gap)
show("exact identity gap, +40% density", identity_gap)
show("first-order gap, +40% density", 100 * first_big_gap, "%")
show("substrate-change gap", sub_gap)
show("absorbed fraction from |psi|^2", absorbed)
show("1 - R from recursion", 1 - R_old)
show("lossless total-reflection angle", angle_total, "deg")
print(f"phase slope, formula / difference: {phase_formula:.6e} / "
      f"{phase_numeric:.6e} rad nm^3")
print(f"R slope in rho'', formula / difference: {dip_formula:.6e} / "
      f"{dip_numeric:.6e} nm^3")

# Reflectivity change as the slice is moved through the film
print("slice top (nm): dR/R exact, psi^2, |psi|^2 (%)")
exact_list, linear_list, modulus_list = [], [], []
for top in (0.0, 4.0, 8.0, 12.0, 16.0):
    th = split(top)
    p, ww, _, r0 = field(k, rho, th)
    r1 = parratt(k, rho + drho * in_slice, th)
    ex = 100 * (abs(r1)**2 / R_old - 1)
    li = 200 * np.real(np.conj(r0) * pref * drho
                       * np.sum(ww[1] * p[1]**2)) / R_old
    mo = 200 * np.real(np.conj(r0) * pref * drho
                       * np.sum(ww[1] * abs(p[1])**2)) / R_old
    exact_list.append(ex)
    linear_list.append(li)
    modulus_list.append(mo)
    print(f"  {top:4.1f}: {ex:+.3f}, {li:+.3f}, {mo:+.3f}")
exact_list, linear_list = np.array(exact_list), np.array(linear_list)
assert np.max(abs(exact_list - linear_list)) < 0.15
assert np.max(abs(exact_list - np.array(modulus_list))) > 1
assert exact_list.min() < 0 < exact_list.max()

# Neglected effects: reflectivity and signal, each computed with the full stack
# at this one angle. The small R shift from the thin surface layer is an accident
# of the angle; at other angles the same layer can shift R by tens of percent.
rough, spread, dirt_thick, dirt_rho = 0.3, 0.005, 0.5, 400.0


def R_polar(change):
    return abs(parratt(k, rho + change * in_slice, thick, True))**2


def R_rough(change):
    dz = 0.05
    mid = -1.5 + dz * (np.arange(460) + 0.5)
    edge = lambda x: (1 + erf(x / (rough * np.sqrt(2)))) / 2
    dens = film * edge(mid) + (sub - film) * edge(mid - film_thick)
    inside = (mid > slice_top) & (mid < slice_top + slice_thick)
    dens = dens + change * inside
    return abs(parratt(k, np.append(dens, sub), np.full(460, dz)))**2


def R_spread(change):
    x = np.linspace(-4, 4, 81)
    g = np.exp(-x**2 / 2)
    vals = [abs(parratt(vacuum_k(angle + spread * t),
                        rho + change * in_slice, thick))**2 for t in x]
    return np.sum(g * vals) / np.sum(g)


def R_dirt(change):
    dens = np.concatenate(([dirt_rho], rho + change * in_slice))
    return abs(parratt(k, dens, np.concatenate(([dirt_thick], thick))))**2


signal = abs(r_new)**2 / R_old - 1
print(f"ideal model: R = {R_old:.5e}, dR/R = {100 * signal:+.3f} %")
for label, model in (("p polarization", R_polar),
                     (f"roughness {rough:g} nm", R_rough),
                     (f"angular spread {spread:g} deg rms", R_spread),
                     (f"{dirt_thick:g} nm layer, {dirt_rho:g} 1/nm^3", R_dirt)):
    base = model(0.0)
    print(f"{label}: R shift {100 * (base / R_old - 1):+.3f} %, "
          f"dR/R {100 * (model(drho) / base - 1):+.3f} %")
# Difference of two Poisson counts N reaches three standard deviations
show("reflected counts per run for 3 sigma", 18 / signal**2)
print("done: every assertion held")
```

Running it gives:

```
photon energy: 8 keV
wavelength: 0.15498 nm
classical electron radius: 2.8179e-06 nm
film, slice thickness, slice top: 20, 2, 4 nm
film, substrate density: 900, 1400 1/nm^3
film, substrate rho''/rho': 0.01, 0.03
critical angle, film: 0.2523 deg
critical angle, substrate: 0.31467 deg
density change in slice: -18 1/nm^3
grazing angle: 0.7 deg
vertical wavenumber k: 0.4953 1/nm
unperturbed r: 5.41028e-02 -9.45393e-03 i
integral of psi^2 over slice: -8.68032e-02 -1.87116e+00 i nm
integral of |psi|^2 over slice: 2.1592 nm
dr exact (recursion): 1.20346e-03 -5.41469e-05 i
dr first order, psi^2: 1.20400e-03 -5.58537e-05 i
dr with |psi|^2: 0.00000e+00 +1.38932e-03 i
dr Born: 1.05522e-03 +2.58911e-04 i
relative error of dr, psi^2: 0.14869 %
relative error of dr, |psi|^2: 156 %
relative error of dr, Born: 28.753 %
one-sided step -18 1/nm^3: relative gap 1.486e-03
one-sided step -1.8 1/nm^3: relative gap 1.487e-04
one-sided step -0.18 1/nm^3: relative gap 1.487e-05
largest central-difference gap, 0.1-2 deg: 9.4068e-08
median |psi|^2 gap, same scan: 2.8273
graded-profile gap: 3.8369e-09
exact identity gap, +40% density: 1.4788e-16
first-order gap, +40% density: 2.9702 %
substrate-change gap: 9.7431e-11
absorbed fraction from |psi|^2: 0.99698
1 - R from recursion: 0.99698
lossless total-reflection angle: 0.28 deg
phase slope, formula / difference: -1.097536e-03 / -1.097536e-03 rad nm^3
R slope in rho'', formula / difference: -2.195071e-03 / -2.195071e-03 nm^3
slice top (nm): dR/R exact, psi^2, |psi|^2 (%)
   0.0: -3.743, -3.789, -0.869
   4.0: +4.399, +4.354, -0.871
   8.0: -3.358, -3.406, -0.833
  12.0: +1.698, +1.654, -0.887
  16.0: +0.839, +0.792, -0.824
ideal model: R = 3.01649e-03, dR/R = +4.399 %
p polarization: R shift -0.053 %, dR/R +4.399 %
roughness 0.3 nm: R shift -7.614 %, dR/R +4.577 %
angular spread 0.005 deg rms: R shift -0.548 %, dR/R +4.411 %
0.5 nm layer, 400 1/nm^3: R shift -0.072 %, dR/R +4.293 %
reflected counts per run for 3 sigma: 9301.7
done: every assertion held
```
